# Bending and Stretching of a Doubly Clamped Nanowire under a Midspan Load: a program that tests the result

```python
# Result under test: a doubly clamped circular wire, loaded at midspan and
# assumed to bend as w(x) = (c/2)(1 - cos(2 pi x/L)), has equal bending and
# stretching restoring forces when the central deflection c equals the diameter d.
# Symbols: L free length, E Young modulus along the axis, A section area,
# I second moment of area, T axial tension, F midspan force.
# Assumptions: no initial tension, small slopes, linear elasticity, rigid clamps.
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

# ---------- inputs (C11, C12, C44 are rough values for zinc-blende GaAs) ----------
d, L = 100e-9, 3000e-9
C11, C12, C44 = 119e9, 54e9, 59e9
residual_strain = 1e-4
surface_stress = 1.0        # N/m, rough size
shear_factor = 0.9          # circular section, rough
clamp_length = d / 2        # extra wire length standing for one soft clamp
softening = 5.0             # stress = E e (1 - softening e), assumed for illustration
fracture_strain = 0.03      # assumed; depends on diameter, defects and surface
temperature = 300.0

# ---------- elastic moduli for a [111] wire ----------
stiffness = np.zeros((6, 6))
stiffness[:3, :3] = C12
stiffness[range(3), range(3)] = C11
stiffness[range(3, 6), range(3, 6)] = C44


def voigt_stress(s):
    return np.array([s[0, 0], s[1, 1], s[2, 2], s[1, 2], s[0, 2], s[0, 1]])


axis = np.ones(3) / np.sqrt(3)
side = np.array([1, -1, 0]) / np.sqrt(2)
pull = voigt_stress(np.outer(axis, axis))
shear = voigt_stress(np.outer(axis, side) + np.outer(side, axis))
E_direct = 1 / (pull @ np.linalg.solve(stiffness, pull))
G = 1 / (shear @ np.linalg.solve(stiffness, shear))
E = 3 / (1 / (C11 + 2 * C12) + 1 / C44)
assert abs(E / E_direct - 1) < 1e-10

# ---------- section properties by integration over strips ----------
R = d / 2
A = R**2 * quad(lambda t: 2 * np.sqrt(1 - t * t), -1, 1)[0]
I = R**4 * quad(lambda t: 2 * t * t * np.sqrt(1 - t * t), -1, 1)[0]
assert abs(A * d**2 / (16 * I) - 1) < 1e-7

# ---------- energies from their definitions ----------
xs, cs, Ls = sp.symbols("x c L", positive=True)
shape = cs / 2 * (1 - sp.cos(2 * sp.pi * xs / Ls))
slope = sp.lambdify((xs, cs, Ls), sp.diff(shape, xs), "numpy")
curvature = sp.lambdify((xs, cs, Ls), sp.diff(shape, xs, 2), "numpy")
nodes, weights = np.polynomial.legendre.leggauss(100)
x = (nodes + 1) * L / 2
wx = weights * L / 2


def bend_energy(c, inertia=I):
    return E * inertia / 2 * np.sum(wx * curvature(x, c, L)**2)


def mean_strain(c):
    return np.sum(wx * slope(x, c, L)**2) / (2 * L)


def stretch_energy(c, area=A, start_strain=0.0):
    e = mean_strain(c)
    return E * area * L * (e**2 / 2 + start_strain * e)


def force(energy, c):
    h = 1e-3 * c
    return (energy(c + h) - energy(c - h)) / (2 * h)


def Fb(c):
    return 2 * np.pi**4 * E * I * c / L**3


def Fs(c):
    return np.pi**4 * E * A * c**3 / (8 * L**3)


for c in (0.4 * d, d, 1.7 * d):
    assert abs(force(bend_energy, c) / Fb(c) - 1) < 1e-6
    assert abs(force(stretch_energy, c) / Fs(c) - 1) < 1e-5
    assert abs(mean_strain(c) / (np.pi**2 * c**2 / (4 * L**2)) - 1) < 1e-10

# crossing points found from the energies alone
cross_force = brentq(lambda r: force(stretch_energy, r * d)
                     / force(bend_energy, r * d) - 1, 0.2, 3)
cross_energy = brentq(lambda r: stretch_energy(r * d)
                      / bend_energy(r * d) - 1, 0.2, 3)
assert abs(cross_force - 1) < 1e-5
assert abs(cross_energy - np.sqrt(2)) < 1e-6

# tangent stiffness at c = d from second differences of the total energy
k1 = 2 * np.pi**4 * E * I / L**3
h = 0.01 * d
total = [bend_energy(c) + stretch_energy(c) for c in (d - h, d, d + h)]
tangent = (total[0] - 2 * total[1] + total[2]) / h**2
assert abs(tangent / (4 * k1) - 1) < 1e-3   # difference error is of order (h/d)^2

# ---------- axial sliding: relaxed strain is uniform, frozen costs 3/2 ----------
n = 200
mid = (np.arange(n) + 0.5) * L / n
local = slope(mid, d, L)**2 / 2
D = np.zeros((n, n - 1))
for j in range(n - 1):
    D[j, j], D[j + 1, j] = 1, -1
u_steps = np.linalg.lstsq(D, -local, rcond=None)[0]
relaxed = local + D @ u_steps
U_relaxed = E * A / 2 * np.sum(relaxed**2) * L / n
U_frozen = E * A / 2 * np.sum(local**2) * L / n
assert np.ptp(relaxed) < 1e-9 * np.mean(relaxed)
assert abs(U_relaxed / stretch_energy(d) - 1) < 1e-9
assert abs(U_frozen / U_relaxed - 1.5) < 1e-9

# ---------- true shape under a point load, units L = EI = d = 1 ----------
half = (nodes + 1) / 4
wh = weights / 4


def point_load(v):
    """v = (L/4) sqrt(T/EI); returns c, F, bending share, stretching share, T,
    and the curvature at the clamp."""
    tension = 16 * v**2
    phi = 1 - np.cosh(4 * v * (half - 0.25)) / np.cosh(v)
    dphi = -4 * v * np.sinh(4 * v * (half - 0.25)) / np.cosh(v)
    g2 = 2 * np.sum(wh * phi**2)
    amp = np.sqrt(2 * tension / (16 * g2))     # T = (EA/2L) * integral of w'^2
    c = amp * np.sum(wh * phi)
    bend = 2 * amp**2 * np.sum(wh * dphi**2) / c
    stretch = tension * amp**2 * g2 / c
    return c, 2 * tension * amp, bend, stretch, tension, amp * 4 * v * np.tanh(v)


v_d = brentq(lambda v: point_load(v)[0] - 1, 0.1, 8)
c_t, F_t, b_t, s_t, T_t, clamp_curv = point_load(v_d)
assert abs((b_t + s_t) / F_t - 1) < 1e-9
# independent solution: sum of many odd cosines in equilibrium with F and T
odd = np.arange(1, 20001, 2.0)
a = F_t / (2 * np.pi**4 * odd**4 + T_t * np.pi**2 * odd**2 / 2)
assert abs(a.sum() - 1) < 1e-7
assert abs(16 * np.pi**2 / 4 * np.sum(odd**2 * a**2) / T_t - 1) < 1e-7
small = point_load(0.02)
assert abs(small[1] / small[0] / 192 - 1) < 1e-3   # small tension remains
v_cross = brentq(lambda v: point_load(v)[3] / point_load(v)[2] - 1, 0.1, 8)
cross_true = point_load(v_cross)[0]
F_unit = E * I * d / L**3
F_true = F_t * F_unit
assert abs(cross_true - 1) < 0.1 and abs(F_true / (Fb(d) + Fs(d)) - 1) < 0.1


# ---------- finite slope: full arc length and full curvature ----------
def bend_full(c):
    s = slope(x, c, L)
    return E * I / 2 * np.sum(wx * curvature(x, c, L)**2 / (1 + s * s)**2.5)


def stretch_full(c):
    e = np.sum(wx * (np.sqrt(1 + slope(x, c, L)**2) - 1)) / L
    return E * A * L * e**2 / 2


slope_bend = force(bend_full, d) / force(bend_energy, d) - 1
slope_stretch = force(stretch_full, d) / force(stretch_energy, d) - 1

# ---------- transverse shear, by the energy of the linear clamped beam ----------
bend_defl = 2 * quad(lambda t: ((4 * t - 1) / 8)**2, 0, 0.5)[0] * L**3 / (E * I)
shear_defl = 2 * quad(lambda t: 0.25, 0, 0.5)[0] * L / (shear_factor * G * A)
shear_part = 48 * E * I / (shear_factor * G * A * L**2)
assert abs(shear_defl / bend_defl / shear_part - 1) < 1e-9

# ---------- hexagonal section with corner-to-corner width d ----------
top = np.sqrt(3) / 2
A_hex = R**2 * 2 * quad(lambda t: 2 * (1 - t / np.sqrt(3)), 0, top)[0]
I_hex = R**4 * 2 * quad(lambda t: 2 * t * t * (1 - t / np.sqrt(3)), 0, top)[0]
cross_hex = brentq(lambda r: force(lambda c: stretch_energy(c, A_hex), r * d)
                   / force(lambda c: bend_energy(c, I_hex), r * d) - 1, 0.2, 3)
assert abs(cross_hex * d / (4 * np.sqrt(I_hex / A_hex)) - 1) < 1e-5


# ---------- initial tension ----------
def tension_part(strain):
    return 4 * strain * L**2 / (np.pi**2 * d**2)


extra = force(lambda c: stretch_energy(c, A, residual_strain), d) \
    - force(stretch_energy, d)
assert abs(extra / force(bend_energy, d) / tension_part(residual_strain) - 1) < 1e-5
surface_strain = 4 * surface_stress / (E * d)
assert abs(surface_stress * np.pi * d / (E * A) / surface_strain - 1) < 1e-7

# ---------- soft clamps ----------
beta = clamp_length / L
clamp_bend = (1 + 8 * beta) / (1 + 2 * beta)
M0 = 1 / (8 * (1 + 2 * beta))
soft = 2 * quad(lambda t: (M0 - t / 2)**2, 0, 0.5)[0] + 2 * beta * M0**2
hard = 2 * quad(lambda t: (1 / 8 - t / 2)**2, 0, 0.5)[0]
assert abs(soft / hard / clamp_bend - 1) < 1e-9
clamp_stretch = 1 / (1 + 2 * beta)
yielding = minimize_scalar(lambda s: (1 - s)**2 + s**2 / (2 * beta),
                           bounds=(0, 1), method="bounded").fun
assert abs(yielding / clamp_stretch - 1) < 1e-6

# ---------- strains and thermal motion ----------
eps = mean_strain(d)
bend_strain = d / 2 * curvature(0.0, d, L)
assert abs(bend_strain / (np.pi**2 * d**2 / L**2) - 1) < 1e-10
true_peak = (T_t / 16 + clamp_curv / 2) * d**2 / L**2
thermal = np.sqrt(constants.k * temperature / k1)
assert true_peak < fracture_strain

# ---------- printed results ----------
print(f"diameter d = {d*1e9:.0f} nm, length L = {L*1e9:.0f} nm")
print(f"C11, C12, C44 (rough) = {C11/1e9:.0f}, {C12/1e9:.0f}, {C44/1e9:.0f} GPa")
print(f"E along [111] = {E/1e9:.1f} GPa")
print(f"transverse shear modulus G = {G/1e9:.1f} GPa")
print(f"area A = {A*1e18:.1f} nm^2")
print(f"second moment I = {I*1e36:.4e} nm^4")
print(f"linear stiffness k1 = {k1:.3f} N/m (= nN/nm)")
for r in (0.5, 1.0, 2.0):
    print(f"c = {r*d*1e9:.0f} nm: F_b = {Fb(r*d)*1e9:.1f} nN,"
          f" F_s = {Fs(r*d)*1e9:.1f} nN, sum = {(Fb(r*d)+Fs(r*d))*1e9:.1f} nN")
print(f"total force at c = d: {(Fb(d)+Fs(d))*1e6:.4f} uN")
print(f"tangent stiffness at c = d (differences) = {tangent:.2f} N/m")
print(f"bending energy at c = d = {bend_energy(d)*1e15:.3f} fJ")
print(f"stretching energy at c = d = {stretch_energy(d)*1e15:.3f} fJ")
print(f"equal forces at c/d = {cross_force:.5f}")
print(f"equal energies at c/d = {cross_energy:.5f}")
print(f"frozen/relaxed stretching energy = {U_frozen/U_relaxed:.4f}")
print(f"mean axial strain at c = d = {100*eps:.3f} %")
print(f"bending strain at clamp, one cosine = {100*bend_strain:.3f} %")
print(f"axial tension at c = d = {E*A*eps*1e9:.0f} nN")
print("--- true point-load shape ---")
print(f"equal virtual-work shares at c/d = {cross_true:.4f}")
print(f"at c = d: bending share = {b_t*F_unit*1e9:.1f} nN")
print(f"at c = d: stretching share = {s_t*F_unit*1e9:.1f} nN")
print(f"at c = d: total force = {F_true*1e9:.1f} nN")
print(f"one-cosine total / true total = {(Fb(d)+Fs(d))/F_true:.4f}")
print(f"one-cosine / true linear stiffness = {2*np.pi**4*hard:.4f}")
print(f"peak strain at clamp = {100*true_peak:.2f} %")
print(f"assumed fracture strain = {100*fracture_strain:.0f} %")
print("--- other neglected effects, at c = d ---")
print(f"largest slope = {np.pi*d/L:.4f}")
print(f"finite slope: change of F_b (bending energy per stretched length) = {100*slope_bend:.2f} %")
print(f"finite slope: change of F_s = {100*slope_stretch:.2f} %")
print(f"shear / bending deflection (linear) = {100*shear_part:.2f} %")
print(f"shear factor used (rough) = {shear_factor:.1f}")
print(f"hexagon, corner width d: equal forces at c/d = {cross_hex:.4f}")
print(f"hexagon: same c / flat-to-flat width = {cross_hex/top:.4f}")
print(f"residual strain {residual_strain:.0e}: added force / F_b ="
      f" {100*tension_part(residual_strain):.1f} %")
print(f"surface stress {surface_stress:.0f} N/m: equivalent strain ="
      f" {surface_strain:.2e}")
print(f"surface stress: added force / F_b = {100*tension_part(surface_strain):.1f} %")
print(f"extra length per soft clamp b = {clamp_length*1e9:.0f} nm")
print(f"soft clamps: linear bending compliance x {clamp_bend:.4f}")
print(f"soft clamps: stretching stiffness at fixed shape x {clamp_stretch:.4f}")
print(f"elastic softening coefficient (assumed) = {softening:.0f}")
print(f"softening of axial stress at mean strain = {100*softening*eps:.1f} %")
print(f"thermal rms deflection at {temperature:.0f} K = {thermal*1e9:.4f} nm")
print("all good")
```

Printed output:

```
diameter d = 100 nm, length L = 3000 nm
C11, C12, C44 (rough) = 119, 54, 59 GPa
E along [111] = 140.5 GPa
transverse shear modulus G = 38.2 GPa
area A = 7854.0 nm^2
second moment I = 4.9087e+06 nm^4
linear stiffness k1 = 4.976 N/m (= nN/nm)
c = 50 nm: F_b = 248.8 nN, F_s = 62.2 nN, sum = 311.0 nN
c = 100 nm: F_b = 497.6 nN, F_s = 497.6 nN, sum = 995.2 nN
c = 200 nm: F_b = 995.2 nN, F_s = 3980.7 nN, sum = 4975.9 nN
total force at c = d: 0.9952 uN
tangent stiffness at c = d (differences) = 19.90 N/m
bending energy at c = d = 24.879 fJ
stretching energy at c = d = 12.440 fJ
equal forces at c/d = 1.00000
equal energies at c/d = 1.41421
frozen/relaxed stretching energy = 1.5000
mean axial strain at c = d = 0.274 %
bending strain at clamp, one cosine = 1.097 %
axial tension at c = d = 3025 nN
--- true point-load shape ---
equal virtual-work shares at c/d = 1.0478
at c = d: bending share = 494.6 nN
at c = d: stretching share = 452.7 nN
at c = d: total force = 947.4 nN
one-cosine total / true total = 1.0505
one-cosine / true linear stiffness = 1.0147
peak strain at clamp = 1.79 %
assumed fracture strain = 3 %
--- other neglected effects, at c = d ---
largest slope = 0.1047
finite slope: change of F_b (bending energy per stretched length) = -1.35 %
finite slope: change of F_s = -0.61 %
shear / bending deflection (linear) = 1.36 %
shear factor used (rough) = 0.9
hexagon, corner width d: equal forces at c/d = 0.9129
hexagon: same c / flat-to-flat width = 1.0541
residual strain 1e-04: added force / F_b = 3.6 %
surface stress 1 N/m: equivalent strain = 2.85e-04
surface stress: added force / F_b = 10.4 %
extra length per soft clamp b = 50 nm
soft clamps: linear bending compliance x 1.0968
soft clamps: stretching stiffness at fixed shape x 0.9677
elastic softening coefficient (assumed) = 5
softening of axial stress at mean strain = 1.4 %
thermal rms deflection at 300 K = 0.0289 nm
all good
```
